# Appendix: Photogating gain of graphene on lightly doped silicon and its saturation with optical power

## A.1 Premises and conventions

The stack consists, from bottom to top, of a heavily doped n-type silicon back contact, a lightly doped n-type silicon layer, an SiO$_2$ film and a graphene channel of length $L$ and width $W$. The back contact is the gate and is treated as a metal. The silicon layer has thickness $d_s$, permittivity $\varepsilon_s$ and donor density $N_D$. The oxide has thickness $d_{ox}$ and permittivity $\varepsilon_{ox}$. Light creates electron–hole pairs in the silicon layer, and trapped holes at the Si/SiO$_2$ interface then gate the graphene through the oxide.

The elementary charge is $q>0$. The source is grounded and the drain is at $V>0$. The drain current $I$ is positive when it flows from drain to source through the graphene. The gate voltage $V_G$ denotes the electrostatic potential of the back contact relative to the source. It differs from the applied voltage by a contact potential, which is taken as constant. The derivation rests on the following premises.

1. **Electrostatics.** The fields in the stack are vertical, and there is no field above the graphene. The lightly doped layer is fully depleted, with the field directed from the back contact towards the graphene. The oxide is free of charge. The graphene plane may carry a fixed sheet charge $\sigma_0$ from dopants.
2. **Channel.** The net electron density of the graphene is $n$, electrons minus holes per area. The sheet conductivity is $q\mu|n|$, with one constant mobility $\mu$ for both carriers. Along the whole channel, in the dark and under light, $n$ keeps one sign $s$: $s=+1$ on the electron branch and $s=-1$ on the hole branch.
3. **Traps.** The interface holds $N_t$ hole traps per area, neutral when empty and of charge $+q$ when filled. In the dark they are empty. Under a uniform photon flux $\Phi$ (photons per area and time), empty traps would capture $\eta\Phi$ holes per area and time. When some traps are filled, this rate is multiplied by the fraction of empty ones. A trapped hole leaves its trap with probability $1/\tau$ per time. The quantities $\eta$ and $\tau$ are constants.
4. **Free carriers.** Photoelectrons leave through the back contact. Holes that are not captured, and holes released from traps, leave through a grounded p-type ring around the channel. The space charge of these moving carriers is left out, and their current is not part of $I$.
5. **Coupling.** Light acts on the channel through the trapped charge alone, and the channel current follows that charge without delay.

## A.2 Occupation of the traps

Let $n_t$ be the density of trapped holes, taken as uniform over the channel area. The empty fraction is $1-n_t/N_t$, so premise 3 gives

$$\frac{dn_t}{dt}=\eta\Phi\left(1-\frac{n_t}{N_t}\right)-\frac{n_t}{\tau}. \tag{1}$$

In the steady state the left side vanishes. Collecting the terms in $n_t$ yields

$$n_t\left(\frac1\tau+\frac{\eta\Phi}{N_t}\right)=\eta\Phi .$$

Multiplication by $\tau$ and division by the resulting bracket give

$$n_t=\frac{\eta\Phi\tau}{1+\Phi/\Phi_s},\qquad \Phi_s=\frac{N_t}{\eta\tau}. \tag{2}$$

For $\Phi\ll\Phi_s$ the trapped density tends to $\eta\Phi\tau$, proportional to the flux. At $\Phi=\Phi_s$ half of the traps are filled. For $\Phi\to\infty$ the density tends to $N_t$.

## A.3 Shift of the neutrality voltage

Let $x$ be the height above the back contact, and count the electric field as positive upwards. Write $D_b$ for the displacement at the bottom of the silicon layer. The ionized donors have charge density $qN_D$, so Gauss's law gives the field in the layer,

$$E_s(x)=\frac{D_b+qN_Dx}{\varepsilon_s},\qquad 0\le x\le d_s. \tag{3}$$

At the interface the trapped sheet adds $qn_t$ to the displacement. The displacement in the oxide is therefore

$$D_{ox}=D_b+qN_Dd_s+qn_t. \tag{4}$$

Above the graphene the displacement is zero. The charge in the graphene plane is $\sigma_0-qn$, and Gauss's law requires $0-D_{ox}=\sigma_0-qn$, or

$$qn=D_{ox}+\sigma_0. \tag{5}$$

At a point of the channel with local potential $\varphi$, the potential difference between back contact and graphene is the upward integral of the field. With the capacitances per area $C_s=\varepsilon_s/d_s$ and $C_{ox}=\varepsilon_{ox}/d_{ox}$ this is

$$V_G-\varphi=\int_0^{d_s}E_s\,dx+\frac{D_{ox}d_{ox}}{\varepsilon_{ox}}
=\frac{D_b}{C_s}+\frac{qN_Dd_s}{2C_s}+\frac{D_{ox}}{C_{ox}}. \tag{6}$$

Equation (4) supplies $D_b=D_{ox}-qN_Dd_s-qn_t$. Inserted in (6), it gives

$$D_{ox}\left(\frac1{C_s}+\frac1{C_{ox}}\right)=V_G-\varphi+\frac{qN_Dd_s}{2C_s}+\frac{qn_t}{C_s}.$$

The bracket on the left is the inverse of the gate capacitance per area, $C_g=C_sC_{ox}/(C_s+C_{ox})$. With (5) the electron density becomes

$$qn=C_g\left(V_G-\varphi-V_0\right),\qquad
V_0=-\frac{\sigma_0}{C_g}-\frac{qN_Dd_s}{2C_s}-\frac{qn_t}{C_s}. \tag{7}$$

The voltage $V_0$ is the gate voltage at which the source end of the channel is neutral, and it plays the part of a threshold. The trapped holes shift it by

$$\Delta V_0=-\frac{qn_t}{C_s}. \tag{8}$$

The capacitance in (8) is the one between the trapped sheet and the gate electrode. The electron density that the trapped holes induce in the graphene follows from (7) as

$$\Delta n=f\,n_t,\qquad f=\frac{C_g}{C_s}=\frac{C_{ox}}{C_{ox}+C_s}. \tag{9}$$

A fraction $f$ of the image charge thus sits in the graphene. By (4), $D_b$ changes by $-(1-f)qn_t$, so the remaining fraction $1-f$ sits in the back contact. For $d_{ox}\to0$ the trapped sheet lies next to the channel. Then $C_s=C_g$, $f=1$, and the shift has the magnitude $qn_t/C_g$.

## A.4 Photocurrent

Let $y$ run from the source at $y=0$ to the drain at $y=L$. Ohm's law with the sheet conductivity of premise 2 gives

$$I=W\mu\,s\,qn\,\frac{d\varphi}{dy}, \tag{10}$$

because $|n|=sn$. In the steady state $I$ does not depend on $y$. Integration over the channel, with $\varphi(0)=0$ and $\varphi(L)=V$, turns (10) into

$$I=s\mu\frac WL\int_0^V C_g(V_G-\varphi-V_0)\,d\varphi
=s\mu\frac WL C_gV\left(V_G-V_0-\frac V2\right). \tag{11}$$

The transconductance is the derivative with respect to the gate voltage,

$$g_m=\frac{\partial I}{\partial V_G}=s\mu\frac WL C_gV. \tag{12}$$

The current depends on $V_G$ and $V_0$ through their difference, and it is linear in that difference. The photocurrent $\Delta I=I(n_t)-I(0)$ is therefore $-g_m\Delta V_0$, and (8) gives

$$\Delta I=g_m\frac{qn_t}{C_s}=s f q\mu\frac WL V n_t. \tag{13}$$

The photocurrent follows the transconductance in size and sign. It is positive on the electron branch and negative on the hole branch, since positive trapped charge adds electrons and removes holes. Neither $V\ll V_G$ nor a small $n_t$ was needed, provided that $n$ keeps its sign along the channel.

## A.5 Gain and its saturation

The gain $G$ is defined as the number of additional elementary charges passing the drain, divided by the number of holes that empty traps would capture in the same time:

$$G=\frac{\Delta I}{q\,\eta\Phi WL}. \tag{14}$$

The sign of $\Delta I$ is kept in $G$. Inserting (13) and then (2) gives

$$G=\frac{s f\mu V}{L^2}\,\frac{n_t}{\eta\Phi}
=\frac{G_0}{1+\Phi/\Phi_s},\qquad
G_0=s f\,\frac{\tau\mu V}{L^2}=s f\,\frac{\tau}{t_{tr}}. \tag{15}$$

Here $t_{tr}=L^2/(\mu V)$ is the time in which a carrier with drift velocity $\mu V/L$ crosses the channel. The capacitances enter through the fraction $f$ alone. A common factor in $C_s$ and $C_{ox}$ cancels, because it raises the transconductance and lowers the voltage shift in the same proportion. When the trapped sheet lies next to the channel, $f=1$ and the gain contains no capacitance.

The saturation arises in the capture. In the steady state the holes actually captured per area and time number $n_t/\tau$. By (13), the additional charges per captured hole are

$$\frac{\Delta I}{q WL\,n_t/\tau}=s f\frac{\tau}{t_{tr}}=G_0,$$

which does not depend on the flux. The decrease of $G$ thus equals the decrease of the empty fraction, $1-n_t/N_t=1/(1+\Phi/\Phi_s)$.

For light of vacuum wavelength $\lambda$, the power incident on the channel area is $P=(hc/\lambda)\Phi WL$. With $P_s=(hc/\lambda)\Phi_sWL$, equations (2) and (13) become

$$\Delta I=\Delta I_{max}\frac{P}{P+P_s},\qquad
\Delta I_{max}=s f q\mu\frac WL V N_t. \tag{16}$$

The responsivity $\Delta I/P$ tends at low power to

$$R_0=\frac{\Delta I_{max}}{P_s}=\frac{\eta q\lambda}{hc}\,G_0. \tag{17}$$

A small change of flux on top of a steady flux meets the slope of the curve and not the ratio (14). The corresponding gain is

$$g=\frac1{q\eta WL}\frac{d\Delta I}{d\Phi}=\frac{G_0}{(1+\Phi/\Phi_s)^2}. \tag{18}$$

## A.6 Response time

**Switching on.** Let the traps be empty at $t=0$ and the flux constant afterwards. Equation (1) is linear in $n_t$, and the coefficient of $-n_t$ is $1/\tau+\eta\Phi/N_t$. Its inverse is the response time

$$\tau_r=\frac{\tau}{1+\Phi/\Phi_s}, \tag{19}$$

and the solution is $n_t(t)=n_t(\infty)\,[1-\exp(-t/\tau_r)]$, where $n_t(\infty)$ is the steady value (2).

**Switching off.** With $\Phi=0$, equation (1) reduces to $dn_t/dt=-n_t/\tau$. The photocurrent then decays with the time $\tau$, whatever the preceding flux was. The rise time constant is shorter than that of the decay by the factor $1+\Phi/\Phi_s$.

**Small modulation.** Let the flux be $\Phi+\delta\Phi\cos\omega t$, and keep terms of first order in $\delta\Phi$. The deviation $\delta n$ from the steady trapped density obeys

$$\frac{d\,\delta n}{dt}=\eta\,\delta\Phi\left(1-\frac{n_t}{N_t}\right)\cos\omega t-\frac{\delta n}{\tau_r}. \tag{20}$$

With $1-n_t/N_t=1/(1+\Phi/\Phi_s)$, the periodic solution is

$$\delta n=\frac{\eta\tau\,\delta\Phi}{(1+\Phi/\Phi_s)^2}\;
\frac{\cos\omega t+\omega\tau_r\sin\omega t}{1+\omega^2\tau_r^2}. \tag{21}$$

Its amplitude falls as $1/\sqrt{1+\omega^2\tau_r^2}$, so $\tau_r$ also governs the response to modulation about a steady flux. The gains and the response time are linked by

$$\frac{|G|}{\tau_r}=\frac{f}{t_{tr}},\qquad
\frac{|g|}{\tau_r}=\frac{f}{t_{tr}\,(1+\Phi/\Phi_s)}. \tag{22}$$

Saturation reduces $|G|$ and $\tau_r$ by the same factor. The gain for small modulation loses one factor more, and its product with the corner frequency $1/\tau_r$ therefore decreases with flux.

## A.7 Numerical illustration

The model device has a channel of length 10 µm and width 10 µm, an oxide of 90 nm and a lightly doped silicon layer of 2 µm. The drain voltage is 0.1 V, and the wavelength is 850 nm. For silicon, the compiled static dielectric constant is 11.7 (300 K; Ioffe Institute) and the compiled band gap is 1.12 eV (300 K; Wing 2021). The photon energy of 1.46 eV exceeds this gap, so energy conservation permits the creation of pairs across it.

The remaining parameters are assumed:

- oxide dielectric constant 3.9;
- donor density 10¹⁴ cm$^{-3}$;
- graphene mobility 5000 cm$^2$/(V s);
- trap density 10¹¹ cm$^{-2}$, trapping time 1 ms and capture efficiency $\eta=$ 0.5;
- acceptors of density 3 × 10¹¹ cm$^{-2}$ in the graphene plane, which set $\sigma_0$ to minus $q$ times this density.

**Electrostatics.** The capacitances per area are $C_s=$ 5.18 nF/cm$^2$ and $C_{ox}=$ 38.4 nF/cm$^2$. The image fraction in the graphene is $f=$ 0.881. Complete filling of the traps shifts the neutrality voltage by −3.09 V.

**Branches.** At $V_G=$ 20 V the source end holds a net electron density of 2.78 × 10¹¹ cm$^{-2}$ in the dark. At $V_G=$ 2 V it holds a net hole density of 2.34 × 10¹¹ cm$^{-2}$. At both voltages the sign of $n$ is preserved along the whole channel from empty to full traps, and $D_b$ stays positive, so the layer remains depleted.

**Gain scale.** The transit time is 2.00 ns, which gives $|G_0|=$ 4.41 × 10⁵. The saturation flux is 2.00 × 10¹⁴ cm$^{-2}$ s$^{-1}$, corresponding to $P_s=$ 46.7 pW on the channel. The largest photocurrent has the magnitude 7.06 µA, and the low-power responsivity has the magnitude 1.51 × 10⁵ A/W.

On the electron branch, at $V_G=$ 20 V, the dark current is 22.2 µA. Equations (15), (16) and (19) give the following values.

| $P$ (pW) | $n_t/N_t$ | $\Delta I$ (µA) | $G$ | $\tau_r$ (ms) |
|---:|---:|---:|---:|---:|
| 1 | 0.0209 | 0.148 | 4.31 × 10⁵ | 0.979 |
| 10 | 0.176 | 1.24 | 3.63 × 10⁵ | 0.824 |
| 100 | 0.681 | 4.81 | 1.40 × 10⁵ | 0.319 |
| 1000 | 0.955 | 6.74 | 1.97 × 10⁴ | 0.0447 |

On the hole branch, at $V_G=$ 2 V, the dark current is 18.9 µA. The photocurrent and the gain there have the tabulated magnitudes with the opposite sign, while the trap occupation and the response time are unchanged.